# Inverse piezoelectric stress and the critical voltage: margin comments

**The claim.** A barrier of Al$_x$Ga$_{1-x}$N, with $x=$ 0.28 and thickness $h=$ 16 nm, is grown on GaN. At the drain-side gate edge, a vertical field $E_3$ changes its in-plane stress to

$$T_1=MS_1+\beta E_3,\qquad M=C_{11}+C_{12}-\frac{2C_{13}^2}{C_{33}},\qquad \beta=\frac{e_{33}C_{13}}{C_{33}}-e_{31}.$$

The energy density that relaxation can release is $T_1^2/M$. Relaxation is taken to start when this energy, integrated over the barrier, reaches a threshold $w_c$. That fixes a critical field $E_c$ and a critical drain-gate voltage $V_{crit}$, which falls as $x$ rises.

**Signs.** Axis 3 lies along the crystal's $c$ axis and points out of the metal-face surface towards the gate. Tension is positive. The gate is negative relative to the channel, so the barrier field points from channel to gate and $E_3>0$.

**Model values.** All material parameters here belong to a model barrier and are assumed:

- stiffnesses $C_{11}=$ 390 GPa, $C_{12}=$ 140 GPa, $C_{13}=$ 105 GPa and $C_{33}=$ 395 GPa;
- piezoelectric constants $e_{33}=$ 0.9 C/m² and $e_{31}=$ −0.4 C/m²;
- a tensile mismatch strain $S_1=\eta x$ with $\eta=$ 0.024;
- a field-free relaxation thickness $h_c=$ 20 nm at $x=$ 0.28.

They give $M=$ 474 GPa and $\beta=$ 0.639 C/m². Since $\beta>0$, the field adds to the tension.

## Route 1: stress and the work of relaxation

**Beside "the layer is clamped".** The clamp fixes $S_1=S_2$, but leaves $S_3$ free. With no shear, the constitutive equations are

$$T_1=(C_{11}+C_{12})S_1+C_{13}S_3-e_{31}E_3,$$
$$T_3=2C_{13}S_1+C_{33}S_3-e_{33}E_3.$$

The free top surface sets $T_3=0$, hence

$$S_3=\frac{e_{33}E_3-2C_{13}S_1}{C_{33}}.$$

Inserting this into the first line gives $T_1=MS_1+\beta E_3$. The part $e_{33}C_{13}/C_{33}$ of $\beta$ comes from the vertical strain: the field stretches the layer along axis 3, and the clamp prevents the accompanying lateral contraction.

**Beside "the energy density is $T_1^2/M$".** Hold $E_3$ fixed and let the in-plane strain move from $S_1$ to the value $S^\circ=-\beta E_3/M$ at which $T_1$ vanishes. Two in-plane directions deliver work. The top surface delivers none, because $T_3=0$ throughout. The work per volume is

$$u=\int_{S^\circ}^{S_1}2(MS+\beta E_3)\,dS=\frac{(MS_1+\beta E_3)^2}{M}=\frac{T_1^2}{M}.$$

The usual factor $\tfrac12$ is cancelled by the two equal directions.

**A tempting substitute.** The stored strain energy $\tfrac12\sum C_{ij}S_iS_j$ is a different quantity. With the $S_3$ found above it equals

$$MS_1^2+\frac{e_{33}^2E_3^2}{2C_{33}}.$$

It has no term in $S_1E_3$, so it cannot tell a field that adds tension from one that removes it. Setting it equal to the threshold below would give 2.28 V/nm, a larger field than the $E_c$ derived here. The two energies agree at $E_3=0$.

**Beside "integrated over the barrier".** Let $\bar E$ be the mean field over the thickness. Expanding the square gives

$$\int_0^h\frac{T_1^2}{M}\,dz=\frac hM\left[(MS_1+\beta\bar E)^2+\beta^2\,\overline{(E_3-\bar E)^2}\right].$$

A uniform field removes the last term. At a given mean field, any variation across the barrier raises the energy. From here on, $E_3$ is uniform.

**Beside "the relaxation thickness".** A field-free layer of thickness $h_c$ holds the areal energy $w_c=MS_1^2h_c$, here 0.428 J/m². The criterion equates the two areal energies:

$$\frac{h(MS_1+\beta E_c)^2}{M}=MS_1^2h_c.$$

This quadratic has two roots. The positive one, which exists for $h<h_c$, is

$$E_c=\frac{MS_1}{\beta}\left(\sqrt{\frac{h_c}{h}}-1\right).$$

The other root has $E_3<0$: such a field first cancels the tension and then builds up compression. For the model barrier, $MS_1=$ 3.19 GPa, the stress at threshold is 3.56 GPa, and $E_c=$ 0.588 V/nm.

**Beside "hence a critical voltage".** A field becomes a voltage only through a model of the gate edge. Take $E_3=E_0+V/\ell$, where $V$ is the drain-gate voltage, with assumed $E_0=$ 0.15 V/nm and $\ell=$ 60 nm. Then

$$V_{crit}=\ell(E_c-E_0),$$

which is 26.3 V at $x=$ 0.28.

**Beside "falls with Al content".** Hold $w_c$, $M$, $\beta$, $E_0$ and $\ell$ fixed while $x$ changes. The relaxation thickness then varies as $h_c=w_c/(M\eta^2x^2)$; it must not be frozen at its value for one composition. Substitution gives

$$V_{crit}(x)=\ell\left[\frac{\sqrt{Mw_c/h}-M\eta x}{\beta}-E_0\right],\qquad \frac{dV_{crit}}{dx}=-\frac{\ell M\eta}{\beta}<0.$$

The model gives 47.7 V at $x=$ 0.26 and 4.94 V at $x=$ 0.30. It reaches $V_{crit}=0$ at $x=$ 0.305, where $E_0$ alone meets the criterion.

## Route 2: minimum enthalpy and a strain budget

**Start from one function.** At prescribed field, the electric enthalpy per volume of the layer is

$$\begin{aligned}G={}&(C_{11}+C_{12})S_1^2+2C_{13}S_1S_3+\tfrac12C_{33}S_3^2\\&-(2e_{31}S_1+e_{33}S_3)E_3-P_sE_3-\tfrac12\varepsilon E_3^2,\end{aligned}$$

where $P_s$ is the spontaneous polarization and $\varepsilon$ the permittivity at constant strain. No stress has been introduced.

**Complete the square twice.** First collect $S_3$, then $S_1$:

$$\begin{aligned}G={}&\tfrac12C_{33}\left(S_3-\frac{e_{33}E_3-2C_{13}S_1}{C_{33}}\right)^2+M\left(S_1+\frac{\beta E_3}{M}\right)^2\\&-P_sE_3-\tfrac12E_3^2\left(\varepsilon+\frac{e_{33}^2}{C_{33}}+\frac{2\beta^2}{M}\right).\end{aligned}$$

The free surface lets $S_3$ adjust until the first square vanishes. A clamped layer keeps the second square; a fully relaxed one loses it as well. The remaining terms are the same in both states, so $P_s$ and $\varepsilon$ drop out of the difference:

$$G_{clamped}-G_{relaxed}=MS_{eff}^2,\qquad S_{eff}=S_1+\frac{\beta E_3}{M}.$$

**Where the stress appears.** Changing $S_1$ changes two equal in-plane strains, so the enthalpy minimized over $S_3$ obeys $\partial G/\partial S_1=2T_1$. Hence $T_1=MS_{eff}=MS_1+\beta E_3$, and the released energy $MS_{eff}^2$ is $T_1^2/M$.

**Let the thickness move instead of the energy.** In this energy difference, a layer in a field is equivalent to a field-free layer with mismatch $S_{eff}$. Its relaxation thickness is therefore

$$h_r(E_3)=\frac{w_c}{MS_{eff}^2}=h_c\left(\frac{S_1}{S_1+\beta E_3/M}\right)^2.$$

As $E_3$ grows from zero, $h_r$ shrinks from $h_c$. The barrier reaches the criterion when $h_r=h$. Taking the positive square root gives

$$S_1+\frac{\beta E_c}{M}=S_1\sqrt{\frac{h_c}{h}},$$

and solving for $E_c$ returns the critical field of Route 1.

**Read the composition trend as a budget.** The largest effective strain that a barrier of thickness $h$ can carry is $S_c=\sqrt{w_c/(Mh)}$, here 0.751 %. It does not depend on $x$ when $w_c$ and $M$ do not. Growth spends $\eta x$ of it, and the field may spend the rest:

$$\frac{\beta E_c}{M}=S_c-\eta x.$$

An increase $dx$ thus lowers $E_c$ by $(M\eta/\beta)\,dx$. Through $E_3=E_0+V/\ell$, it lowers $V_{crit}$ by $(\ell M\eta/\beta)\,dx$, the slope found before.

## What each route assumes

**Both routes.**

- Strains are small and the response is linear, with $M$, $C_{33}$ and $\beta$ positive.
- The substrate fixes $S_1=S_2>0$, the top is free, and the fields and strains are laterally uniform. The gate edge enters through the value of $E_3$ alone.
- The field is uniform across the barrier and stays fixed during relaxation.
- Relaxation starts at the areal energy $w_c$, whether growth or the field supplied it.
- The composition trend needs $w_c$, $M$, $\beta$, $E_0$ and $\ell$ independent of $x$. If $E_0$ rises with $x$ while the others stay fixed, $V_{crit}$ falls more steeply, since $E_0$ enters it with a minus sign.

**Route 1 alone** takes the two stress equations as its premise. It follows a reversible path at fixed $E_3$ with $T_3=0$ at each step, and identifies the work along that path with the energy available to relaxation.

**Route 2 alone** takes the enthalpy function as its premise. One set of constants $e_{ij}$ therefore governs both the stress caused by a field and the polarization caused by strain. It compares two equilibrium states, so it needs no path between them.